# How a Wheatstone Bridge Improves Three-Omega Detection: a program that tests the result

```python
"""Wheatstone bridge for three-omega detection: result under test.

A heater R = R0*(1 + beta*theta) in series with R1 is compared with a
reference divider Rv/(R2 + Rv). At balance the large first harmonic cancels,
but the thermal third harmonic survives as
    W3 = (1/2) I0 R0 beta theta2 * R1/(R1 + R),
for any source resistance at fixed heater current I0. A resistive balance
leaves |W1|/|W3| = |sin(phase of theta2)|. All this needs inert resistors in
the other arms. Amplitudes are peak values, x(t) = Re sum X_n exp(i n w t).
theta2: complex heater temperature amplitude at 2w; R: hot mean resistance.
The check solves the nonlinear node equations with heat flow, periodically.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import kv

# Rough typical values: gold-like film on fused silica
conductivity = 1.4            # W/(m K)
heat_capacity = 1.6e6         # J/(m^3 K)
length, width, film = 2e-3, 20e-6, 150e-9   # m
R0, beta = 20.0, 3e-3         # ohm, 1/K
R1, R2 = 100.0, 1000.0        # ohm
frequency, I_nominal = 100.0, 0.020         # Hz, A
omega = 2 * np.pi * frequency
diffusivity = conductivity / heat_capacity
N = 32
phase = 2 * np.pi * np.arange(N) / N
scale = 1 / (np.pi * conductivity * length)  # K/W


def width_average(function):
    """Average over pairs of points on the width; s = separation/width."""
    re = quad(lambda s: 2 * (1 - s) * np.real(function(s)), 0, 1)[0]
    im = quad(lambda s: 2 * (1 - s) * np.imag(function(s)), 0, 1)[0]
    return re + 1j * im


def thermal_impedance(angular):
    q = np.sqrt(1j * angular / diffusivity)
    return scale * width_average(lambda s: kv(0, q * width * s))


def harmonic(signal, n):
    return 2 * np.fft.rfft(signal)[n] / N


# Steady rise: average the point-source solution 1/(2 pi k r) over the strip
def length_integral(v):
    return length * np.arcsinh(length / v) - np.hypot(length, v) + v


Z_dc = quad(lambda s: 2 * (1 - s) * length_integral(s * width), 0, 1)[0]
Z_dc *= 2 / (2 * np.pi * conductivity * length**2)
Z_dc_formula = scale * (np.log(2 * length / width) + 0.5)
assert abs(Z_dc_formula / Z_dc - 1) < 2e-3

# Oscillating rise: compare with surface Fourier modes of the heat flux
Z2 = thermal_impedance(2 * omega)
q2 = np.sqrt(2j * omega / diffusivity)
t = np.linspace(0, 400, 200001)
modes = np.sinc(t / np.pi)**2 / np.sqrt(t**2 + (q2 * width / 2)**2)
Z2_fourier = scale * (simpson(modes.real, x=t) + 1j * simpson(modes.imag, x=t)
                      + 1 / (4 * t[-1]**2))
assert abs(Z2_fourier / Z2 - 1) < 1e-5

heater_response = np.zeros(N // 2 + 1, complex)
heater_response[0] = beta * Z_dc
for n in range(2, N // 2 + 1, 2):
    heater_response[n] = beta * thermal_impedance(n * omega)


def solve_bridge(Rv, Rs=1e-6, heating=(1, 0, 0, 0), d3=0.0, Rdet=1e7):
    """Arms: heater, series R1, reference Rv, reference R2.
    heating: thermal response of each arm relative to that of the heater."""
    cold = np.array([R0, R1, Rv, R2])[:, None]
    split = 1 + (R0 + R1) / (R2 + R2 * R0 / R1)
    emf = I_nominal * (R0 + R1 + split * Rs)
    emf = emf * (np.cos(phase) + d3 * np.cos(3 * phase))
    response = np.array(heating)[:, None] * heater_response
    eps = np.zeros((4, N))
    gs, gd = 1 / Rs, 1 / Rdet
    for _ in range(25):
        r = cold * (1 + eps)
        g = 1 / r
        matrix = np.zeros((N, 3, 3))
        matrix[:, 0, 0] = gs + g[1] + g[3]
        matrix[:, 1, 1] = g[0] + g[1] + gd
        matrix[:, 2, 2] = g[2] + g[3] + gd
        matrix[:, 0, 1] = matrix[:, 1, 0] = -g[1]
        matrix[:, 0, 2] = matrix[:, 2, 0] = -g[3]
        matrix[:, 1, 2] = matrix[:, 2, 1] = -gd
        rhs = np.zeros((N, 3, 1))
        rhs[:, 0, 0] = gs * emf
        top, a, b = np.linalg.solve(matrix, rhs)[:, :, 0].T
        drops = np.array([a, top - a, b, top - b])
        new = np.fft.irfft(response * np.fft.rfft(drops**2 / r, axis=1),
                           N, axis=1)
        change = np.max(abs(new - eps))
        eps = new
    assert change < 1e-12
    return dict(top=top, a=a, b=b, w=a - b, eps=eps, current=a / r[0])


def balance(**options):
    def in_phase(Rv):
        s = solve_bridge(Rv, **options)
        return (harmonic(s["w"], 1) / harmonic(s["top"], 1)).real
    guess = R2 * R0 / R1
    Rv = brentq(in_phase, 0.9 * guess, 1.1 * guess, xtol=1e-9)
    return Rv, solve_bridge(Rv, **options)


# Main case: stiff voltage source, inert resistors
Rv, main = balance()
V1, V3 = harmonic(main["a"], 1), harmonic(main["a"], 3)
W1, W3 = harmonic(main["w"], 1), harmonic(main["w"], 3)
Vs = I_nominal * (R0 + R1)

# Small-signal prediction, using the hot mean resistance
R = R0
for _ in range(30):
    I0 = Vs / (R1 + R)
    power = I0**2 * R / 2
    theta_dc = Z_dc * power
    R = R0 * (1 + beta * theta_dc)
theta2 = Z2 * power
emf3 = 0.5 * I0 * R0 * beta * theta2
W3_formula = emf3 * R1 / (R1 + R)
assert abs(W3_formula / W3 - 1) < 5e-3
assert abs(I0 * R / V1 - 1) < 5e-3
assert abs(W3 / V3 - 1) < 1e-4
sin_phase = abs(np.sin(np.angle(Z2)))
assert abs(abs(W1 / W3) / sin_phase - 1) < 0.01

# Source resistance: bridge factor stays, single-ended factor changes
source_rows = []
for Rs in (1e-6, 50.0, 1e6):
    Rv_s, s = balance(Rs=Rs)
    e3 = 0.5 * harmonic(s["current"], 1) * R0 * harmonic(s["eps"][0], 2)
    parallel = Rs * (R2 + Rv_s) / (Rs + R2 + Rv_s)
    single = harmonic(s["a"], 3) / e3
    bridge = harmonic(s["w"], 3) / e3
    assert abs(single / ((R1 + parallel) / (R + R1 + parallel)) - 1) < 3e-3
    assert abs(bridge / (R1 / (R + R1)) - 1) < 3e-3
    source_rows.append((Rs, abs(single), abs(bridge)))

# Heating in the other arms: signs, and a case of full cancellation
arm_rows = []
for label, heating, expected in (
        ("series R1 heats", (1, 0.1, 0, 0), 0.5),
        ("reference Rv heats", (1, 0, 5, 0), 0.5),
        ("reference R2 heats", (1, 0, 0, 1), 1.5),
        ("Rv heats just like heater", (1, 0, 10, 0), 0.0)):
    s = balance(heating=heating)[1]
    ratio = harmonic(s["w"], 3) / W3
    assert abs(ratio - expected) < 0.03
    arm_rows.append((label, abs(ratio)))

# Imperfect balance
g = R / (R + R1)
W1_cold = harmonic(solve_bridge(R2 * R0 / R1)["w"], 1)
cold_formula = Vs * g * (1 - g) * beta * (theta_dc + theta2 / 2)
assert abs(cold_formula / W1_cold - 1) < 0.02
mismatch = 1e-3
W1_shift = harmonic(solve_bridge(Rv * (1 + mismatch))["w"], 1) - W1
assert abs(-Vs * g * (1 - g) * mismatch / W1_shift - 1) < 0.01

# Generator distortion: third harmonic d3 times the fundamental
d3 = 1e-4
distorted = solve_bridge(Rv, d3=d3)
source_single = abs(harmonic(distorted["a"], 3) - V3)
source_bridge = abs(harmonic(distorted["w"], 3) - W3)
assert abs(source_single / (d3 * abs(V1)) - 1) < 0.02
assert source_bridge / abs(W3) < 1e-3

# Detector distortion y = x + c x^3, fixed by its third harmonic for one tone
tone, tone_ratio = 0.5, 1e-4
c = 4 * tone_ratio / tone**2
spur_single = abs(harmonic(c * main["a"]**3, 3))
spur_bridge = abs(harmonic(c * main["w"]**3, 3))
buffer_mismatch = 0.1
spur_buffers = abs(harmonic(
    c * main["a"]**3 - c * (1 - buffer_mismatch) * main["b"]**3, 3))
assert abs(c * abs(V1)**3 / 4 / spur_single - 1) < 0.02
assert abs(buffer_mismatch * c * abs(V1)**3 / 4 / spur_buffers - 1) < 0.1
assert spur_bridge < 1e-4 * spur_single

# Sizes of some neglected effects. A larger one is not computed here: heat
# conduction across the metal film's width lowers |theta2| by about 4 %.
end_term = width_average(lambda s: np.exp(-q2 * width * s) / (q2 * length))
end_effect = abs(end_term * scale / Z2)
film_effect = 2 * omega * 2.5e6 * film * width * length * abs(Z2)
surface_loss = 10.0 / (conductivity * abs(q2))
chip_C, chip_tcr = 3e-3, 25e-6
chip_effect = (chip_tcr * I0**2 * R1 / 2 / (2 * omega * chip_C)
               / (beta * abs(theta2)))
stray_C = 300e-12
Z_stray = 1 / (1 / Rv + 1j * omega * stray_C)
stray_W1 = Vs * abs((Z_stray / (R2 + Z_stray)).imag)
cmrr = 1e4
noise_R = R * R1 / (R + R1) + Rv * R2 / (Rv + R2)
noise = np.sqrt(4 * constants.k * 300 * noise_R)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("substrate conductivity", conductivity, "W/(m K)")
show("substrate heat capacity", heat_capacity, "J/(m^3 K)")
show("heater length", length * 1e3, "mm")
show("heater width", width * 1e6, "um")
show("film thickness", film * 1e9, "nm")
show("cold heater resistance R0", R0, "ohm")
show("temperature coefficient beta", beta, "1/K")
print(f"R1, R2: {R1:.0f}, {R2:.0f} ohm")
show("frequency", frequency, "Hz")
show("source amplitude Vs", Vs, "V")
show("heater current amplitude I0", I0 * 1e3, "mA")
show("mean heater power", power * 1e3, "mW")
show("thermal length 1/|q|", 1e6 / abs(q2), "um")
show("steady rise theta_dc", theta_dc, "K")
show("oscillation |theta2|", abs(theta2), "K")
show("phase of theta2", np.degrees(np.angle(theta2)), "deg")
show("hot heater resistance R", R, "ohm", 5)
show("balancing resistor Rv", Rv, "ohm", 6)
show("thermal emf |e3|", abs(emf3) * 1e6, "uV")
show("divider factor R1/(R1+R)", R1 / (R1 + R))
show("single-ended |V1|", abs(V1) * 1e3, "mV")
show("single-ended |V3|", abs(V3) * 1e6, "uV")
show("bridge |W3|, node solution", abs(W3) * 1e6, "uV")
show("bridge |W3|, formula", abs(W3_formula) * 1e6, "uV")
show("bridge |W1| at balance", abs(W1) * 1e6, "uV")
show("|V1|/|V3|", abs(V1 / V3))
show("|W1|/|W3|", abs(W1 / W3))
show("|sin phase|", sin_phase)
show("reserve single-ended", 20 * np.log10(abs(V1 / V3)), "dB", 3)
show("reserve bridge", 20 * np.log10(abs(W1 / W3)), "dB", 3)
show("|W1| if balanced cold", abs(W1_cold) * 1e6, "uV")
show("|W1| change for 0.1 % error in Rv", abs(W1_shift) * 1e6, "uV")
for Rs, single, bridge in source_rows:
    print(f"Rs {Rs:.0f} ohm: V3/e3 {single:.4f}, W3/e3 {bridge:.4f}")
for label, ratio in arm_rows:
    print(f"{label}: |W3| relative to inert arms {ratio:.3f}")
print(f"generator 3rd harmonic {d3:.0e}: false signal "
      f"{source_single*1e6:.2f} uV single, {source_bridge*1e6:.4f} uV bridge")
print(f"detector 3rd harmonic {tone_ratio:.0e} at {tone} V tone")
show("false 3w single-ended", spur_single * 1e6, "uV", 3)
show("same relative to |V3|", 100 * spur_single / abs(V3), "%", 3)
show("false 3w, subtraction first", spur_bridge * 1e6, "uV", 2)
show("false 3w, buffers 10 % unequal", spur_buffers * 1e6, "uV", 3)
show("neglected heater ends", 100 * end_effect, "% of theta2", 2)
show("neglected film heat capacity", 100 * film_effect, "% of theta2", 2)
show("surface loss ratio h/(k|q|) at h = 10 W/(m^2 K)", 100 * surface_loss, "%", 2)
print(f"R1 heating if chip warms evenly (25 ppm/K, 3 mJ/K): {100*chip_effect:.2g} % of W3")
show("W1 from 300 pF across Rv", stray_W1 * 1e6, "uV", 3)
show("W1 from 80 dB common-mode rejection", abs(V1) / cmrr * 1e6, "uV", 3)
show("bridge Johnson noise at 300 K", noise * 1e9, "nV/sqrt(Hz)", 3)
print("PASS")
```

Printed output:

```
substrate conductivity: 1.4 W/(m K)
substrate heat capacity: 1.6e+06 J/(m^3 K)
heater length: 2 mm
heater width: 20 um
film thickness: 150 nm
cold heater resistance R0: 20 ohm
temperature coefficient beta: 0.003 1/K
R1, R2: 100, 1000 ohm
frequency: 100 Hz
source amplitude Vs: 2.4 V
heater current amplitude I0: 19.97 mA
mean heater power: 4.021 mW
thermal length 1/|q|: 26.39 um
steady rise theta_dc: 2.652 K
oscillation |theta2|: 0.9365 K
phase of theta2: -21.11 deg
hot heater resistance R: 20.159 ohm
balancing resistor Rv: 201.855 ohm
thermal emf |e3|: 561.1 uV
divider factor R1/(R1+R): 0.8322
single-ended |V1|: 403.1 mV
single-ended |V3|: 468 uV
bridge |W3|, node solution: 468 uV
bridge |W3|, formula: 467 uV
bridge |W1| at balance: 168.8 uV
|V1|/|V3|: 861.2
|W1|/|W3|: 0.3606
|sin phase|: 0.3602
reserve single-ended: 58.7 dB
reserve bridge: -8.86 dB
|W1| if balanced cold: 3092 uV
|W1| change for 0.1 % error in Rv: 335.3 uV
Rs 0 ohm: V3/e3 0.8328, W3/e3 0.8328
Rs 50 ohm: V3/e3 0.8808, W3/e3 0.8328
Rs 1000000 ohm: V3/e3 0.9858, W3/e3 0.8329
series R1 heats: |W3| relative to inert arms 0.495
reference Rv heats: |W3| relative to inert arms 0.498
reference R2 heats: |W3| relative to inert arms 1.494
Rv heats just like heater: |W3| relative to inert arms 0.000
generator 3rd harmonic 1e-04: false signal 40.42 uV single, 0.1335 uV bridge
detector 3rd harmonic 1e-04 at 0.5 V tone
false 3w single-ended: 26.4 uV
same relative to |V3|: 5.63 %
false 3w, subtraction first: 1.5e-07 uV
false 3w, buffers 10 % unequal: 2.79 uV
neglected heater ends: 0.54 % of theta2
neglected film heat capacity: 0.44 % of theta2
surface loss ratio h/(k|q|) at h = 10 W/(m^2 K): 0.019 %
R1 heating if chip warms evenly (25 ppm/K, 3 mJ/K): 0.0047 % of W3
W1 from 300 pF across Rv: 12.8 uV
W1 from 80 dB common-mode rejection: 40.3 uV
bridge Johnson noise at 300 K: 1.75 nV/sqrt(Hz)
PASS
```
